\section*{Threshold shift from structural confinement in films and wires}

A thin undoped transistor body confines its electrons between two insulating walls even when the potential inside is flat. The lowest allowed energy then lies above the conduction-band edge, and the number of thermally available states changes. Both effects move the gate voltage at which a prescribed subthreshold charge is reached. This tutorial derives the shift for a film and for a round wire, and evaluates it for a fin with (110) sidewalls.

\subsection*{1. Premises and conventions}

The device is a long n-channel transistor at low drain bias. The elementary charge is $q>0$, the temperature is $T$, and $k$ in the product $kT$ is Boltzmann's constant. The derivation uses these premises.

\begin{enumerate}
\item The body is undoped, and holes are left out. The electron Fermi level $E_F$ is constant and fixed by the source.
\item The subthreshold charge is so small that the potential is uniform across the body. Section 8 bounds the potential difference that this drops.
\item The walls are infinitely high barriers, so the envelope function vanishes there.
\item Electrons occupy parabolic valleys with ellipsoidal energy surfaces and a common minimum $E_c$. Each state has spin degeneracy 2, and valleys are not coupled.
\item Occupation follows Boltzmann statistics.
\item A film has thickness $t$ along $z$, with identical gates on both faces. Its other two dimensions are large enough for motion along them to be counted as free. A wire has radius $R$, a gate all around, and free motion along its axis.
\end{enumerate}

Threshold is defined as the gate voltage at which the electron number reaches a fixed value: $N_T$ per unit film area, or a corresponding number per unit wire length. The shift $\Delta V_t$ is the threshold with confinement minus the threshold of a classical calculation for the same geometry. A positive shift means that confinement demands a higher gate voltage.

\subsection*{2. From gate voltage to band edge}

Let $\psi$ be the body potential, so that $E_c=E_{c0}-q\psi$. In the film, symmetry assigns half of the electron charge to each gate. With an oxide capacitance $C_{ox}$ per unit area of one face, Gauss's law gives
\begin{equation}
V_G=V_0+\psi+\frac{qN}{2C_{ox}},
\label{gate}
\end{equation}
where $V_0$ contains the work-function difference and any fixed oxide charge. The classical and the confined calculation share $V_0$ and $C_{ox}$. At threshold they also share $N=N_T$. The first and last terms therefore cancel in the difference:
\begin{equation}
\Delta V_t=\psi_{\rm qu}(N_T)-\psi_{\rm cl}(N_T).
\label{difference}
\end{equation}
For the wire, the last term of (\ref{gate}) becomes the charge per length divided by the oxide capacitance per length, and it cancels in the same way.

Under Boltzmann statistics both electron numbers are proportional to $\exp[(E_F-E_c)/kT]$. Write them as $N_{\rm cl}=A_{\rm cl}\,e^{(E_F-E_c)/kT}$ and $N_{\rm qu}=A_{\rm qu}\,e^{(E_F-E_c)/kT}$. Setting each equal to $N_T$, taking logarithms and subtracting gives
\begin{equation}
\Delta V_t=\frac{kT}{q}\ln\frac{A_{\rm cl}}{A_{\rm qu}}.
\label{master}
\end{equation}
The value of $N_T$ has dropped out. What remains is to count states in the two descriptions.

\subsection*{3. Classical reference}

Consider one valley with principal masses $m_1,m_2,m_3$. Its volume density is the integral of the Boltzmann factor over wave vectors measured from the valley minimum. The integral factors into three Gaussians, each equal to $\sqrt{2\pi m_i kT}/\hbar$. With two spins and the state density $1/(2\pi)^3$, the prefactor for one valley is
\begin{equation}
N_{c,1}=\frac{2}{(2\pi)^3}\prod_{i=1}^{3}\frac{\sqrt{2\pi m_i kT}}{\hbar}
=2\sqrt{m_1m_2m_3}\left(\frac{kT}{2\pi\hbar^2}\right)^{3/2}.
\label{nc}
\end{equation}
The effective density of states $N_c$ is the sum of (\ref{nc}) over all valleys. A flat classical body is filled uniformly, so
\begin{equation}
A_{\rm cl}=N_c t\quad\hbox{(film)},\qquad A_{\rm cl}=N_c\pi R^2\quad\hbox{(wire)}.
\label{classical}
\end{equation}

\subsection*{4. Energy levels of a film with tilted valleys}

The axes of a valley need not line up with the film normal. Let $\mathbf{k}$ now denote the wave vector in the film plane. The kinetic energy is
\begin{equation}
E-E_c=\frac{\hbar^2}{2}\left[w k_z^2+2k_z\,\mathbf{b}\cdot\mathbf{k}+\mathbf{k}\cdot C\mathbf{k}\right],
\end{equation}
where $w$, the vector $\mathbf b$ and the matrix $C$ are the blocks of the inverse-mass tensor $W$. Define the confinement mass by $m_z=1/w$.

Confinement replaces $k_z$ by $-i\,d/dz$. The mixed term then contains a first derivative, which a phase factor removes. Put
\begin{equation}
\Psi(z)=\exp\left(-\,i\,\frac{\mathbf{b}\cdot\mathbf{k}}{w}\,z\right)\varphi(z).
\end{equation}
The first-derivative terms in $\varphi$ cancel. The remaining constants are $(\mathbf b\cdot\mathbf k)^2/w$ from the second derivative and $-2(\mathbf b\cdot\mathbf k)^2/w$ from the mixed term. Hence
\begin{equation}
\frac{\hbar^2}{2}\left[-w\varphi''+\mathbf{k}\cdot\left(C-\frac{\mathbf{b}\mathbf{b}^{T}}{w}\right)\mathbf{k}\,\varphi\right]=(E-E_c)\varphi .
\end{equation}
The phase factor has modulus one, so $\varphi$ vanishes at the walls just as $\Psi$ does. The solutions are $\varphi_n=\sin(n\pi z/t)$ with $n=1,2,\ldots$, and the subband minima above $E_c$ are
\begin{equation}
E_n=\frac{\hbar^2\pi^2n^2}{2m_zt^2}.
\label{levels}
\end{equation}

Motion in the plane is governed by the matrix $C-\mathbf b\mathbf b^T/w$. Define the density-of-states mass $m_d$ by setting the determinant of this matrix equal to $1/m_d^2$. The block formula for determinants gives $\det W=w\det(C-\mathbf b\mathbf b^T/w)$. A rotation leaves $\det W=1/(m_1m_2m_3)$ unchanged, so
\begin{equation}
m_d^2\,m_z=m_1m_2m_3 .
\label{massrule}
\end{equation}
This rule supplies $m_d$ for any film orientation once $m_z$ is known.

\subsection*{5. Threshold shift of the film}

For one subband of one valley, integrate the Boltzmann factor over the plane. Two spins, the state density $1/(2\pi)^2$ and the two-dimensional Gaussian integral give
\begin{equation}
\frac{2}{(2\pi)^2}\,\frac{2\pi m_dkT}{\hbar^2}=\frac{m_dkT}{\pi\hbar^2}.
\label{twod}
\end{equation}
Valleys with the same $m_z$ and $m_d$ form a group. Let group $v$ contain $g_v$ valleys. Summing over groups and subbands gives
\begin{equation}
A_{\rm qu}=\sum_v g_v\frac{m_{d,v}kT}{\pi\hbar^2}\sum_{n=1}^{\infty}e^{-E_{v,n}/kT}.
\label{allbands}
\end{equation}

Now keep the lowest subband, at energy $E_1$, from its group of $g$ valleys with masses $m_z$ and $m_d$. Inserting this term and (\ref{classical}) into (\ref{master}) yields
\begin{equation}
\Delta V_t^{(1)}=\frac{E_1}{q}+\frac{kT}{q}\ln\left[\frac{N_c\,t\,\pi\hbar^2}{g\,m_d\,kT}\right],\qquad
E_1=\frac{\hbar^2\pi^2}{2m_zt^2}.
\label{film}
\end{equation}
The first term is the energy needed to reach the lowest subband. The second compares the classical number of thermally available states with the number in that subband. Its sign depends on which number is larger.

\subsection*{6. The contribution of the other subbands}

Let $S$ be the full sum (\ref{allbands}) divided by its lowest-subband term. Then
\begin{equation}
\Delta V_t=\Delta V_t^{(1)}-\frac{kT}{q}\ln S,\qquad S>1.
\label{correction}
\end{equation}
The additional states help to supply the charge, so the lowest-subband formula is an upper bound on the full shift.

The full shift is also positive. For a given group let $\varepsilon=E_1/kT$, with $E_1$ the lowest level of that group. Because $e^{-\varepsilon x^2}$ decreases for $x>0$, each term of the level sum is smaller than the integral over the preceding unit interval:
\begin{equation}
\sum_{n=1}^{\infty}e^{-\varepsilon n^2}<\int_0^\infty e^{-\varepsilon x^2}\,dx=\frac12\sqrt{\frac{\pi}{\varepsilon}} .
\label{bound}
\end{equation}
Multiply the right side by $g_vm_{d,v}kT/(\pi\hbar^2)$, and insert (\ref{levels}) and (\ref{massrule}). The product is $g_vN_{c,1}t$, the classical contribution of the same valleys. Summing over groups gives $A_{\rm qu}<A_{\rm cl}$, and (\ref{master}) then gives $\Delta V_t>0$.

The thick-film limit follows from the same comparison. The sum in (\ref{bound}) is larger than the integral from 1 to infinity, so it differs from the full integral by less than 1. The integral grows as $1/\sqrt{\varepsilon}$ when $t$ increases. The ratio of sum to integral therefore tends to 1, and the full shift tends to zero.

The lowest-subband formula behaves differently. Suppose that all valleys belong to one group. Then (\ref{nc}), (\ref{massrule}) and (\ref{film}) reduce to
\begin{equation}
\frac{q\,\Delta V_t^{(1)}}{kT}=\varepsilon+\ln\left(\frac12\sqrt{\frac{\pi}{\varepsilon}}\right).
\label{single}
\end{equation}
The derivative $1-1/(2\varepsilon)$ vanishes at $\varepsilon=1/2$, and the second derivative $1/(2\varepsilon^2)$ is positive. This is the minimum, with the value $\frac12[1+\ln(\pi/2)]=$ 0.726. Formula (\ref{single}) cannot reach the classical limit of zero shift, because a thick film spreads its electrons over many subbands. Equation (\ref{correction}) restores that limit.

\subsection*{7. Threshold shift of the wire}

For the wire, let the lowest level belong to $g$ valleys whose energy surfaces are symmetric about the wire axis. Their mass in the cross-section is $m_c$, and their mass along the axis is $m$. Other valleys may contribute to $N_c$, but their confined levels are left out together with all higher levels.

An angular dependence $e^{i\ell\theta}$ adds the positive term $\hbar^2\ell^2/(2m_cr^2)$ to the radial Hamiltonian. The ground state therefore has $\ell=0$ and obeys
\begin{equation}
-\frac{\hbar^2}{2m_c}\left(\frac{d^2\varphi}{dr^2}+\frac1r\frac{d\varphi}{dr}\right)=E\varphi .
\end{equation}
The solution that stays finite on the axis is the Bessel function $J_0(\kappa r)$ with $E=\hbar^2\kappa^2/(2m_c)$. The wall requires $J_0(\kappa R)=0$. The lowest energy belongs to the first zero, $\kappa R=j_{01}=$ 2.405.

Free motion along the axis contributes a one-dimensional Gaussian integral. For one valley,
\begin{equation}
\frac{2}{2\pi}\int_{-\infty}^{\infty}\exp\left(-\frac{\hbar^2k_x^2}{2mkT}\right)dk_x=\sqrt{\frac{2mkT}{\pi\hbar^2}} .
\label{oned}
\end{equation}
Multiplication by $g\,e^{-E_1/kT}$ gives $A_{\rm qu}$. With the classical wire value from (\ref{classical}), equation (\ref{master}) becomes
\begin{equation}
\Delta V_t^{(1)}=\frac{E_1}{q}+\frac{kT}{q}\ln\left[\frac{N_c\,\pi R^2}{g\sqrt{2mkT/(\pi\hbar^2)}}\right],\qquad
E_1=\frac{\hbar^2j_{01}^2}{2m_cR^2}.
\label{wire}
\end{equation}
This is again an upper bound within the premises, because every omitted level would increase $A_{\rm qu}$.

If the $g$ valleys are the only ones in the material, their product of principal masses is $m_c^2m$. The argument of the logarithm then reduces to $m_ckTR^2/(2\hbar^2)$. The axial mass has cancelled: free motion along the wire is counted identically in the classical and the confined description.

\subsection*{8. Illustration: a fin with (110) sidewalls}

Take a fin of thickness 5 nm at 300 K. The confinement direction is the sidewall normal $\mathbf n=(1,1,0)/\sqrt2$. The valley structure is an assumed model of the silicon body: six equivalent ellipsoidal valleys, two along each cubic axis, with assumed longitudinal mass $m_l=$ 0.9 $m_0$ and transverse mass $m_t=$ 0.2 $m_0$. Here $m_0$ is the free-electron mass. The shifts below are results of this model.

The confinement mass follows from $1/m_z=\sum_i n_i^2/m_i$, where $m_i$ is the valley mass along cubic axis $i$. The two valleys along $[001]$ have their long axis in the sidewall plane, so $m_z=m_t$. For the four valleys along $[100]$ and $[010]$,
\begin{equation}
\frac1{m_z}=\frac12\left(\frac1{m_l}+\frac1{m_t}\right),\qquad
m_z=\frac{2m_lm_t}{m_l+m_t}.
\end{equation}
Rule (\ref{massrule}), with $m_1m_2m_3=m_lm_t^2$, gives $m_d=\sqrt{m_lm_t}$ for the pair and $m_d=\sqrt{m_t(m_l+m_t)/2}$ for the group of four. Since $m_l>m_t$, the group of four has the larger $m_z$ and supplies the lowest subband. Equation (\ref{levels}) then gives the following values.

\begin{center}
\begin{tabular}{lccc}
Valley group & $m_z/m_0$ & $m_d/m_0$ & $E_1$ (meV)\\
\hline
Four valleys, $[100]$ and $[010]$ & 0.327 & 0.332 & 46.0\\
Two valleys, $[001]$ & 0.200 & 0.424 & 75.2
\end{tabular}
\end{center}

Summing (\ref{nc}) over six valleys gives $N_c=$ 2.86 × 10¹⁹ cm$^{-3}$, and hence $N_ct=$ 1.43 × 10¹³ cm$^{-2}$. The corresponding number for the lowest subband is $g\,m_dkT/(\pi\hbar^2)=$ 1.43 × 10¹³ cm$^{-2}$ with $g=4$. In (\ref{film}) the energy term contributes 46.0 mV and the logarithmic term −0.0776 mV. The lowest-subband shift is
\begin{center}
$\Delta V_t^{(1)}=$ 45.9 mV.
\end{center}

The remaining subbands enter through (\ref{correction}). Ten levels of each group give $S=$ 1.21, which lowers the shift by 4.95 mV. The full shift of the model fin is
\begin{center}
$\Delta V_t=$ 40.9 mV.
\end{center}

Two premises can be checked at a chosen threshold density $N_T=$ 10¹⁰ cm$^{-2}$. The first is Boltzmann statistics. Replacing it by Fermi--Dirac statistics in both descriptions, with two levels of each valley group, and solving for equal density gives a shift of 40.9 mV.

The second is the flat potential. By symmetry the field vanishes at the fin centre, and Gauss's law limits its magnitude elsewhere to $qN_T/(2\epsilon_s)$. Over half the thickness, the potential difference is therefore at most
\begin{equation}
\delta=\frac{qN_Tt}{4\epsilon_s}.
\end{equation}
With the compiled static dielectric constant of silicon, 11.7 (Ioffe Institute), this bound is 0.193 mV. Measured from the surface, the electron potential energy in the body is raised by between 0 and $q\delta$. Each confined level rises by an amount in the same range, and so does the classical band edge at every point. Each threshold potential therefore increases by between 0 and $\delta$, and their difference changes by at most $\delta$. This is less than one hundredth of $kT/q$, so the flat-potential premise is consistent with the calculated shift at this density.